\section*{Deriving the Dudarev DFT+U functional by averaging over orbital mixings, part 1}

(Sections cited here and not found follow in the later parts.)

\section{The localized electron and the question it raises}

When an oxygen atom is removed from CeO$_2$, the electrons it leaves behind settle in the $4f$ shells of cerium ions, one electron in one $f$ orbital of one ion. A local or semilocal density functional tends to describe this state wrongly. Its Hartree energy contains the repulsion of each electron with itself, its approximate exchange energy does not cancel that repulsion exactly, and the error that remains tends to lower the energy when the electron is shared as fractions among several ions. The DFT+U method treats the interaction inside the shell separately. It adds an orbital-dependent mean-field energy $E_{\rm int}$ for the shell and subtracts a double-counting term $E_{\rm dc}$ that stands for the part of the same interaction already present in the density functional:
\begin{equation}
E = E_{\rm DFT}[\rho] + E_{\rm int}[n] - E_{\rm dc}[n].
\end{equation}
The full interaction in an $f$ shell has four Slater parameters. The Dudarev functional has the single parameter $U-J$. The question is which average of the interaction, and which choice of $E_{\rm dc}$, turns the first into the second. A spherical average in the literal sense does not do it: an average over spatial rotations leaves the interaction unchanged (Lemma 3), and the average that produces the Dudarev form is a larger one.

\section{Assumptions and conventions}

Hartree atomic units are used. The assumptions are labelled A1 to A5.

\paragraph{A1, the shell.} There are $M=2l+1\ge 2$ fixed orthonormal orbitals $\phi_m(\mathbf r)=R(r)Y_{lm}(\Omega)$, $m=-l,\dots,l$, with the same radial function for both spins.

\paragraph{A2, collinear spin.} Every Kohn--Sham orbital $\psi_i^\sigma$ has a definite spin $\sigma$. The orbitals of one spin are orthonormal and have occupations $0\le f_i^\sigma\le1$. The occupation matrix and its trace are
\begin{equation}
n^\sigma_{mm'}=\sum_i f_i^\sigma\langle\phi_m|\psi_i^\sigma\rangle\langle\psi_i^\sigma|\phi_{m'}\rangle,\qquad N^\sigma={\rm Tr}\,n^\sigma,\qquad N=N^\uparrow+N^\downarrow .
\label{eq:n}
\end{equation}
The matrix $n^\sigma$ is Hermitian and its eigenvalues lie in $[0,1]$. To see this, take a unit vector $v$ and the normalized orbital $\chi=\sum_m v_m\phi_m$. Then $v^\dagger n^\sigma v=\sum_i f_i^\sigma|\langle\chi|\psi_i^\sigma\rangle|^2$, which is not negative, and which is at most $\sum_i|\langle\chi|\psi_i^\sigma\rangle|^2\le\langle\chi|\chi\rangle=1$ because the $\psi_i^\sigma$ are orthonormal.

\paragraph{A3, the interaction.} The electrons of the shell interact through a spin-independent, symmetric potential that depends only on $r_1$, $r_2$ and the angle $\gamma$ between $\mathbf r_1$ and $\mathbf r_2$, so that $v=\sum_k v_k(r_1,r_2)P_k(\cos\gamma)$. For the bare Coulomb interaction $v_k=r_<^k/r_>^{k+1}$; in a solid the interaction is screened and the Slater integrals $F^k=\int\!\!\int R^2(r_1)R^2(r_2)\,v_k\,r_1^2r_2^2\,dr_1dr_2$ are treated as parameters. With the shorthand $1,2,3,4$ for $m_1,\dots,m_4$,
\begin{equation}
V_{1234}=\langle\phi_1\phi_2|v|\phi_3\phi_4\rangle=\sum_kF^k\!\int\!\!\int Y^*_{l m_1}(\Omega)Y^*_{l m_2}(\Omega')P_k(\cos\gamma)Y_{l m_3}(\Omega)Y_{l m_4}(\Omega')\,d\Omega\,d\Omega',
\label{eq:V}
\end{equation}
\begin{equation}
\hat H=\tfrac12\sum_{\sigma\sigma'}\sum_{1234}V_{1234}\,c^\dagger_{1\sigma}c^\dagger_{2\sigma'}c_{4\sigma'}c_{3\sigma}.
\label{eq:H}
\end{equation}
Only even $k\le 2l$ contribute, because $Y^*_{lm}Y_{lm'}$ is even under inversion and is a polynomial of degree $2l$ in the components of the unit vector, so it is orthogonal to harmonics of odd degree and of degree above $2l$.

The numbers $V_{1234}$ form an $M^2\times M^2$ matrix $V$ with row $(12)$ and column $(34)$. Let $P$ be the swap matrix, $P_{1234}=\delta_{14}\delta_{23}$, and let $(A\otimes B)_{1234}=A_{13}B_{24}$. Then $P^2=1$, ${\rm Tr}\,1=M^2$, ${\rm Tr}\,P=\sum_{12}\delta_{12}=M$, and
\begin{equation}
{\rm Tr}[A\otimes B]={\rm Tr}A\;{\rm Tr}B,\qquad {\rm Tr}[P\,A\otimes B]=\sum_{12}A_{21}B_{12}={\rm Tr}[AB].
\label{eq:traces}
\end{equation}
Exchanging the names of the two electrons in \eqref{eq:V} gives $V_{1234}=V_{2143}$, that is $PVP=V$. The parameters $U$ and $J$ are defined as averages over pairs of orbitals,
\begin{align}
M^2U&=\sum_{mm'}V_{mm'mm'}={\rm Tr}\,V, \label{eq:defU}\\
M(M-1)(U-J)&=\sum_{mm'}\left(V_{mm'mm'}-V_{mm'm'm}\right)={\rm Tr}[V(1-P)]. \label{eq:defJ}
\end{align}
The terms $m=m'$ cancel in \eqref{eq:defJ}, so $U-J$ is the mean interaction of two parallel-spin electrons in different orbitals, and $U$ is the mean interaction of two electrons of opposite spin over all $M^2$ placements.

\paragraph{A4, the average.} $E_{\rm int}$ is the Hartree--Fock energy of the shell averaged over all unitary mixings of the shell orbitals, $n^\sigma\to W_\sigma n^\sigma W_\sigma^\dagger$, with $W_\uparrow$ and $W_\downarrow$ drawn uniformly and independently from the group $U(M)$. The uniform (Haar) average $\langle\cdot\rangle$ is normalized and obeys $\langle g(W_0W)\rangle=\langle g(WW_0)\rangle=\langle g(W)\rangle$ for each fixed unitary $W_0$; nothing else about it is used. It can be constructed. Fill a matrix with independent complex Gaussian entries and orthonormalize its columns by the Gram--Schmidt process. The Gaussian distribution is unchanged by left multiplication with $W_0$ and the process commutes with that multiplication, so this average is left invariant. Orthonormalizing rows gives a right-invariant average in the same way. The two coincide: average $g(W'W)$ with $W$ drawn from the first and $W'$ from the second; doing $W$ first gives the first average of $g$, and doing $W'$ first gives the second.

\paragraph{A5, fully localized double counting.} The density functional is assumed to contain, for the shell, the energy
\begin{equation}
E_{\rm dc}=\frac U2N(N-1)-\frac J2\sum_\sigma N^\sigma(N^\sigma-1)
\label{eq:dc}
\end{equation}
at all real $N^\sigma$. This is a model of what the functional contains and cannot be proved from the functional. Lemma 7 shows what can be proved about it.

\section{The theorem}

\paragraph{Theorem.} Under A1 to A5, with $E_{\rm avg}$ the average of A4,
\begin{equation}
E_U\equiv E_{\rm avg}-E_{\rm dc}=\frac{U-J}{2}\sum_\sigma{\rm Tr}\left[n^\sigma-n^\sigma n^\sigma\right],
\label{eq:thmE}
\end{equation}
with $U=F^0$ and $J$ given by \eqref{eq:J}. The first variation is $\delta E_U=\sum_\sigma{\rm Tr}[V^\sigma\delta n^\sigma]$ with
\begin{equation}
V^\sigma_{mm'}=\frac{\partial E_U}{\partial n^\sigma_{m'm}}=(U-J)\left(\tfrac12\delta_{mm'}-n^\sigma_{mm'}\right),
\label{eq:thmV}
\end{equation}
and the operator added to the Kohn--Sham Hamiltonian of spin $\sigma$ is $\hat V^\sigma=\sum_{mm'}|\phi_m\rangle V^\sigma_{mm'}\langle\phi_{m'}|$.

\section{Lemmas}

\subsection*{Lemma 1 (mean-field energy)}
In the ensemble of Slater determinants in which each $\psi_i^\sigma$ is occupied independently with probability $f_i^\sigma$, the mean of $\hat H$ is
\begin{equation}
E_{\rm HF}=\tfrac12\sum_\sigma{\rm Tr}\left[V(1-P)\,n^\sigma\otimes n^\sigma\right]+{\rm Tr}\left[V\,n^\uparrow\otimes n^\downarrow\right].
\label{eq:HF}
\end{equation}

\paragraph{Proof.} Complete the $\psi_i$ to an orthonormal basis of spin orbitals, with $f=0$ for the added ones, and let $b_i$ annihilate $\psi_i$. In a determinant with occupation numbers $x_i\in\{0,1\}$, the expectation of $b_a^\dagger b_b^\dagger b_db_c$ vanishes unless the created pair equals the annihilated pair. For $a\ne b$, the case $c=a$, $d=b$ gives $b^\dagger_ab^\dagger_bb_bb_a=\hat x_a\hat x_b$, and the case $c=b$, $d=a$ gives the same with a minus sign from one anticommutation. Hence the expectation is $x_ax_b(\delta_{ac}\delta_{bd}-\delta_{ad}\delta_{bc})$. For $a=b$ the operator is zero and so is the bracket. Independence replaces $x_ax_b$ by $f_af_b$ for $a\ne b$, and the same replacement is harmless at $a=b$ because the bracket vanishes there. For shell spin orbitals $p,q,r,s$ one has $c_r=\sum_cu_{rc}b_c$ with $u_{rc}=\langle\phi_r|\psi_c\rangle$, and $n_{rp}=\sum_au_{ra}f_au^*_{pa}$ by \eqref{eq:n}. Therefore
\begin{equation}
\langle c^\dagger_pc^\dagger_qc_sc_r\rangle=\sum_{ab}f_af_b\left(u^*_{pa}u_{ra}\,u^*_{qb}u_{sb}-u^*_{pa}u_{sa}\,u^*_{qb}u_{rb}\right)=n_{rp}n_{sq}-n_{sp}n_{rq}.
\end{equation}
In \eqref{eq:H}, $p=(1\sigma)$, $q=(2\sigma')$, $r=(3\sigma)$, $s=(4\sigma')$. By A2 the matrix $n$ has no elements between different spins, so the second product needs $\sigma=\sigma'$:
\begin{equation}
E_{\rm HF}=\tfrac12\sum_{\sigma\sigma'}\sum_{1234}V_{1234}\,n^\sigma_{31}n^{\sigma'}_{42}-\tfrac12\sum_\sigma\sum_{1234}V_{1234}\,n^\sigma_{41}n^\sigma_{32}.
\end{equation}
Since $(A\otimes B)_{3412}=A_{31}B_{42}$ and $(P\,A\otimes B)_{3412}=(A\otimes B)_{4312}=A_{41}B_{32}$, the sums are ${\rm Tr}[V\,n^\sigma\otimes n^{\sigma'}]$ and ${\rm Tr}[VP\,n^\sigma\otimes n^\sigma]$. The two opposite-spin terms are equal, because $n^\downarrow\otimes n^\uparrow=P(n^\uparrow\otimes n^\downarrow)P$, the trace is cyclic, and $PVP=V$. Together they cancel the factor $\frac12$, which gives \eqref{eq:HF}.

\subsection*{Lemma 2 ($U$ and $J$ from the Slater integrals)}
\begin{equation}
U=F^0,\qquad J=\frac{M}{M-1}\sum_{k>0}I_kF^k,\qquad I_k=\tfrac12\int_{-1}^1P_l(x)^2P_k(x)\,dx.
\label{eq:J}
\end{equation}

\paragraph{Proof.} The addition theorem reads $\sum_mY_{lm}(\Omega)Y^*_{lm}(\Omega')=(M/4\pi)P_l(\cos\gamma)$. At $\gamma=0$ it gives $\sum_m|Y_{lm}|^2=M/4\pi$. For any function $g$, taking the polar axis of $\Omega'$ along $\Omega$ gives $\int\!\!\int g(\cos\gamma)\,d\Omega\,d\Omega'=4\pi\cdot2\pi\int_{-1}^1g\,dx=(4\pi)^2\,\frac12\int_{-1}^1 g\,dx$. In ${\rm Tr}\,V$ the sums over $m$ and $m'$ each give $M/4\pi$, so
\begin{equation}
{\rm Tr}\,V=\sum_kF^k\left(\frac{M}{4\pi}\right)^2(4\pi)^2\,\tfrac12\int_{-1}^1P_k\,dx=M^2F^0,
\end{equation}
because $P_k$ is orthogonal to $P_0=1$ for $k>0$. In ${\rm Tr}[VP]=\sum V_{mm'm'm}$ the integrand contains $\sum_mY^*_{lm}(\Omega)Y_{lm}(\Omega')$ and $\sum_{m'}Y_{lm'}(\Omega)Y^*_{lm'}(\Omega')$, each equal to $(M/4\pi)P_l(\cos\gamma)$, so ${\rm Tr}[VP]=M^2\sum_kI_kF^k$. The norm of the Legendre polynomial gives $I_0=1/(2l+1)=1/M$. Then
\begin{equation}
{\rm Tr}[V(1-P)]=M^2F^0-MF^0-M^2\sum_{k>0}I_kF^k=M(M-1)\Big[F^0-\frac{M}{M-1}\sum_{k>0}I_kF^k\Big],
\end{equation}
and comparison with \eqref{eq:defU} and \eqref{eq:defJ} completes the proof.

\paragraph{The $f$ shell.} Write $\mu_k(p)=\frac12\int_{-1}^1x^pP_k\,dx$, which vanishes for $p<k$, and use $\frac12\int_{-1}^1 x^{p}dx=1/(p+1)$ for even $p$. From $P_2=(3x^2-1)/2$ one finds $\mu_2(2)=\frac2{15}$, $\mu_2(4)=\frac4{35}$, $\mu_2(6)=\frac2{21}$. From $P_4=(35x^4-30x^2+3)/8$ one finds $\mu_4(4)=\frac18(\frac{35}9-\frac{30}7+\frac35)=\frac8{315}$ and $\mu_4(6)=\frac18(\frac{35}{11}-\frac{30}9+\frac37)=\frac8{231}$. From $P_6=(231x^6-315x^4+105x^2-5)/16$ one finds $\mu_6(6)=\frac1{16}(\frac{231}{13}-\frac{315}{11}+\frac{105}9-\frac57)=\frac{16}{3003}$. With $P_3^2=(25x^6-30x^4+9x^2)/4$,
\begin{align}
I_2&=\tfrac14\left(\tfrac{50}{21}-\tfrac{24}7+\tfrac65\right)=\tfrac4{105},&
I_4&=\tfrac14\left(\tfrac{200}{231}-\tfrac{16}{21}\right)=\tfrac2{77},&
I_6&=\tfrac{25}4\cdot\tfrac{16}{3003}=\tfrac{100}{3003}.
\end{align}
Multiplication by $M/(M-1)=7/6$ gives
\begin{equation}
J=\tfrac2{45}F^2+\tfrac1{33}F^4+\tfrac{50}{1287}F^6 .
\label{eq:Jf}
\end{equation}
For a $d$ shell, $P_2^2=(9x^4-6x^2+1)/4$ gives $I_2=\frac14(\frac{36}{35}-\frac{12}{15})=\frac2{35}$ and $I_4=\frac94\cdot\frac8{315}=\frac2{35}$, and the factor $5/4$ gives $J=(F^2+F^4)/14$.

\subsection*{Lemma 3 (rotations change nothing)}
For unitary $W_1,W_2$ and any $M^2\times M^2$ matrix $T$,
\begin{equation}
{\rm Tr}\left[T\,(W_1AW_1^\dagger)\otimes(W_2BW_2^\dagger)\right]={\rm Tr}\left[(W_1\otimes W_2)^\dagger T(W_1\otimes W_2)\;A\otimes B\right].
\label{eq:move}
\end{equation}
If $D$ is the unitary matrix that represents a spatial rotation in the shell, then $E_{\rm HF}[Dn^\uparrow D^\dagger,Dn^\downarrow D^\dagger]=E_{\rm HF}[n^\uparrow,n^\downarrow]$.

\paragraph{Proof.} The product rule $(A\otimes B)(C\otimes E)=AC\otimes BE$ writes the second factor on the left as $(W_1\otimes W_2)(A\otimes B)(W_1\otimes W_2)^\dagger$, and the cyclic property of the trace gives \eqref{eq:move}. The matrix $(D\otimes D)^\dagger V(D\otimes D)$ holds the matrix elements of $v$ between rotated orbitals. Rotating both integration variables back leaves $r_1$, $r_2$, $\gamma$ and the volume elements unchanged, so it equals $V$. The swap commutes with $W\otimes W$ for every $W$, since $P(A\otimes B)P=B\otimes A$. Each term of \eqref{eq:HF} is therefore unchanged.

\paragraph{Remark.} An average over rotations returns $E_{\rm HF}$ itself with all its Slater integrals. The group $U(M)$, of which the rotations are a small subgroup, connects all orthonormal sets of orbitals in the shell. An average over it, taken independently for each spin, is sufficient to remove the dependence on which orbitals are occupied.

\subsection*{Lemma 4 (average of one matrix)}
$\langle WAW^\dagger\rangle=({\rm Tr}A/M)\,1$.

\paragraph{Proof.} Let $\bar A=\langle WAW^\dagger\rangle$. Left invariance gives $W_0\bar AW_0^\dagger=\bar A$ for every unitary $W_0$. The choice $W_0={\rm diag}(e^{i\theta_m})$ multiplies $\bar A_{mm'}$ by $e^{i(\theta_m-\theta_{m'})}$ with arbitrary phases, so the off-diagonal elements vanish. Permutation matrices make the diagonal elements equal. The trace of $WAW^\dagger$ is ${\rm Tr}A$ for each $W$, which fixes the constant.

The mean-field energy of the shell, the expressions for $U$ and $J$, and the average of a single matrix are now established, and an average over spatial rotations has been shown to change nothing. It remains to average the interaction itself, examine the double-counting term, and prove the theorem.
